**Gaussian stationary slopes of a lattice KPZ equation**

The program tests that the rule Q = (a² + ab + b²)/3 keeps the slope density exp[−(ν dx/2D) Σu²] stationary on a periodic ring. Here a and b are the right and left slopes u at a site, dx is the spacing, ν the smoothing, λ the nonlinear coefficient and D the noise strength. A symbolic Fokker-Planck calculation on five sites asserts that the residue vanishes for α = 1/3 in the family α(a² + b²) + (1 − 2α)ab, and that it equals a stated cubic sum for general α. Further assertions cover the small-spacing expansion, conservation of Σu² by the nonlinear term, and the formulas for slope covariance, width and velocity. Simulations of 12,000 eight-site rings start flat and use the same noise for α = 1/3 and α = 1/2. For α = 1/3 the slope variance is 0.872 in units of D/(ν dx), against the predicted 0.875, and the excess velocity is 1.1% below its formula. For α = 1/2 the mean square difference of neighbouring slopes is 1.7% larger than for α = 1/3, and a nonzero third moment appears.

## Check in Python

```python
"""
Result under test: on a periodic ring the lattice KPZ equation
    dh_i/dt = nu (a-b)/dx + (lam/2) Q + noise,   Q = (a^2 + a b + b^2)/3,
keeps the slope density exp(-(nu dx / 2D) sum u^2) stationary for every lam.
h_i: height; u_i = (h_{i+1}-h_i)/dx; a = u_i right slope; b = u_{i-1} left slope;
nu: smoothing; lam: nonlinear coefficient; noise variance rate 2D/dx per site.
Comparison family: Q_alpha = alpha (a^2+b^2) + (1-2 alpha) a b.
sigma^2 = D/(nu dx) is the slope variance of an infinite ring.
Units: nm and s.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_ivp


def q_rule(a, b, alpha):
    return alpha * (a * a + b * b) + (1 - 2 * alpha) * a * b


# ---- symbolic Fokker-Planck residue on five sites, any tilt, any alpha ----
n = 5
hs = sp.symbols("h0:5", real=True)
nu_s, lam_s, D_s, dx_s = sp.symbols("nu lam D dx", positive=True)
m_s, al_s, shift_s = sp.symbols("m alpha shift", real=True)
# The closing bond carries the total height step of the tilted ring.
us = [(hs[(i + 1) % n] - hs[i] + (n * m_s * dx_s if i == n - 1 else 0)) / dx_s
      for i in range(n)]


def cubic_sum(slopes):
    return sum(slopes[i] * slopes[i - 1] * (slopes[i] - slopes[i - 1])
               for i in range(len(slopes)))


log_p = -nu_s * dx_s / (2 * D_s) * sum(u**2 for u in us)
residue = 0
for i in range(n):
    a_s, b_s = us[i], us[i - 1]
    force = nu_s * (a_s - b_s) / dx_s + lam_s / 2 * q_rule(a_s, b_s, al_s)
    grad = sp.diff(log_p, hs[i])
    residue += -sp.diff(force, hs[i]) - force * grad
    residue += D_s / dx_s * (sp.diff(log_p, hs[i], 2) + grad**2)
residue = sp.expand(residue)
claimed = -lam_s * nu_s / (2 * D_s) * (1 - 3 * al_s) * cubic_sum(us)
assert sp.expand(residue - claimed) == 0
assert sp.expand(residue.subs(al_s, sp.Rational(1, 3))) == 0
assert sp.expand(residue.subs(al_s, sp.Rational(1, 2))) != 0
# A common shift of all slopes must leave the cubic sum unchanged.
shifted = [u + shift_s for u in us]
assert sp.expand(cubic_sum(shifted) - cubic_sum(us)) == 0

# The cubic sum must not vanish identically on zero-tilt rings.
for size in range(3, 9):
    trial = np.zeros(size)
    trial[:3] = [1.0, 2.0, -3.0]
    assert abs(cubic_sum(trial)) > 1

# ---- meaning of the rule and its small-spacing error ----
a0, b0 = 0.17, -0.06
interpolated = quad(lambda t: (b0 + t * (a0 - b0))**2, 0, 1)[0]
assert abs(interpolated - q_rule(a0, b0, 1 / 3)) < 1e-13
assert abs(interpolated - ((a0 + b0)**2 / 4 + (a0 - b0)**2 / 12)) < 1e-13
x0, step = 0.7, 0.01
right = (np.sin(x0 + step) - np.sin(x0)) / step
left = (np.sin(x0) - np.sin(x0 - step)) / step
taylor_num = (q_rule(right, left, 1 / 3) - np.cos(x0)**2) / step**2
taylor_formula = -np.cos(x0)**2 / 3 + np.sin(x0)**2 / 12
assert abs(taylor_num - taylor_formula) < 1e-3

# ---- example parameters ----
lam, nu, D, dx = 0.5, 0.1, 0.002, 2.0
sigma2 = D / (nu * dx)
sigma = np.sqrt(sigma2)
coupling = lam**2 * D * dx / nu**3
tilt = 0.05
n_small, n_large = 8, 512


# ---- nonlinear term alone: conservation of the sum of squared slopes ----
def slope_flow(t, u, alpha):
    speed = lam / 2 * q_rule(u, np.roll(u, 1), alpha)
    return (np.roll(speed, -1) - speed) / dx


u_start = sigma * np.array([1.0, 2.0, -3.0, 0, 0, 0, 0, 0])
flow_time = 4.0
energy_change = {}
for alpha in (1 / 3, 1 / 2):
    sol = solve_ivp(slope_flow, (0, flow_time), u_start, args=(alpha,),
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    energy_change[alpha] = np.sum(sol.y[:, -1]**2) / np.sum(u_start**2) - 1
assert abs(energy_change[1 / 3]) < 1e-7
assert abs(energy_change[1 / 2]) > 0.02


# ---- Gaussian averages: matrix inversion and quadrature against formulas ----
def gaussian_numbers(size, mean_slope):
    eye = np.eye(size)
    diff = (np.roll(eye, 1, axis=1) - eye) / dx
    precision = nu * dx / D * diff.T @ diff
    # Adding the uniform mode makes the matrix invertible; remove it afterwards.
    uniform = np.ones((size, size)) / size
    cov_h = np.linalg.inv(precision + uniform) - uniform
    cov_u = diff @ cov_h @ diff.T
    pair = cov_u[:2, :2]
    nodes, weights = np.polynomial.hermite_e.hermegauss(6)
    weights = weights / weights.sum()
    root = np.linalg.cholesky(pair)
    z1, z2 = np.meshgrid(nodes, nodes, indexing="ij")
    b = mean_slope + root[0, 0] * z1
    a = mean_slope + root[1, 0] * z1 + root[1, 1] * z2
    mean_q = np.sum(np.outer(weights, weights) * q_rule(a, b, 1 / 3))
    return pair[0, 0], pair[0, 1], np.trace(cov_h) / size, lam / 2 * mean_q


def width2_formula(size):
    return D / nu * size * dx * (1 - 1 / size**2) / 12


def velocity_formula(size, mean_slope):
    return lam / 2 * (mean_slope**2 + sigma2 * (2 / 3 - 1 / size))


for size in (n_small, n_large):
    for mean_slope in (0.0, tilt):
        var_u, cov_uv, w2, vel = gaussian_numbers(size, mean_slope)
        assert abs(var_u / (sigma2 * (1 - 1 / size)) - 1) < 1e-6
        assert abs(cov_uv + sigma2 / size) < 1e-6 * sigma2
        assert abs(w2 / width2_formula(size) - 1) < 1e-6
        assert abs(vel / velocity_formula(size, mean_slope) - 1) < 1e-6

# ---- stochastic growth from a flat start, second-order Heun steps ----
dt, settle_steps, sample_steps, runs = 1.0, 480, 480, 12000


def drift(h, alpha):
    a = (np.roll(h, -1, axis=0) - h) / dx
    b = np.roll(a, 1, axis=0)
    return nu * (a - b) / dx + lam / 2 * q_rule(a, b, alpha)


def simulate(alpha):
    rng = np.random.default_rng(20240)
    h = np.zeros((n_small, runs))
    sums, count, start_height = np.zeros(6), 0, 0.0
    amplitude = np.sqrt(2 * D * dt / dx)
    for k in range(settle_steps + sample_steps):
        if k == settle_steps:
            start_height = h.mean()
        kick = amplitude * rng.standard_normal(h.shape)
        f0 = drift(h, alpha)
        f1 = drift(h + dt * f0 + kick, alpha)
        h += 0.5 * dt * (f0 + f1) + kick
        if k >= settle_steps and k % 4 == 3:
            a = (np.roll(h, -1, axis=0) - h) / (dx * sigma)
            b = np.roll(a, 1, axis=0)
            a2 = a * a
            d = a - b
            sums += np.array([a2.mean(), (a * b).mean(), (d * d).mean(),
                              (a * b * d).mean(), (a2 * a2).mean(),
                              h.var(axis=0).mean()])
            count += 1
    assert np.all(np.isfinite(h))
    speed = (h.mean() - start_height) / (sample_steps * dt)
    return sums / count, speed


good, speed_good = simulate(1 / 3)
other, speed_other = simulate(1 / 2)
kurtosis_good = good[4] / good[0]**2 - 3
assert abs(good[0] / (1 - 1 / n_small) - 1) < 0.01
assert abs(good[1] + 1 / n_small) < 0.01
assert abs(good[2] / 2 - 1) < 0.006
assert abs(good[3]) < 0.015
assert abs(kurtosis_good) < 0.03
assert abs(good[5] / width2_formula(n_small) - 1) < 0.02
assert abs(speed_good / velocity_formula(n_small, 0) - 1) < 0.02
# The other rule must leave the Gaussian law, by the amount its balance demands.
excess = other[2] / good[2] - 1
assert excess > 0.01
peclet = lam * sigma * dx / nu
balance = 2 - peclet / 2 * (1 - 3 / 2) * other[3]
assert abs(other[2] - balance) < 0.012

# ---- sizes of neglected effects ----
k2 = 4 * np.sin(np.pi * np.arange(1, n_small) / n_small)**2
z = nu * dt / dx**2 * k2
heun = 2 * z * (1 - z / 2)**2 / (1 - (1 - z + z**2 / 2)**2)
time_step_shift = np.sum(k2 * heun) / np.sum(k2) - 1
nodes, weights = np.polynomial.hermite_e.hermegauss(30)
s2 = (sigma * nodes)**2
weights = weights / weights.sum()
dropped = np.sum(weights * (np.sqrt(1 + s2) - 1 - s2 / 2))
slope_error = dropped / np.sum(weights * s2 / 2)
assert abs(time_step_shift) < 0.006 and abs(slope_error) < 0.02

# ---- output ----
print(f"nonlinear coefficient lam: {lam:.3f} nm/s")
print(f"smoothing nu: {nu:.3f} nm^2/s")
print(f"noise strength D: {D:.4f} nm^3/s")
print(f"lattice spacing dx: {dx:.1f} nm")
print(f"slope variance sigma^2: {sigma2:.5f} (no unit)")
print(f"slope rms sigma: {sigma:.4f} (no unit)")
print(f"coupling lam^2 D dx/nu^3: {coupling:.4f} (no unit)")
print(f"lam sigma dx/nu: {peclet:.4f} (no unit)")
print(f"sample slopes a, b: {a0:.2f}, {b0:.2f} (no unit)")
print(f"Q for sample slopes: {q_rule(a0, b0, 1/3):.6f} (no unit)")
print(f"interpolated mean square: {interpolated:.6f} (no unit)")
print(f"sine test, error/dx^2, lattice: {taylor_num:.5f} (no unit)")
print(f"sine test, error/dx^2, formula: {taylor_formula:.5f} (no unit)")
print(f"nonlinear-only flow time: {flow_time:.1f} s")
print(f"change of sum u^2, alpha=1/3: {100*energy_change[1/3]:.1e} %")
print(f"change of sum u^2, alpha=1/2: {100*energy_change[1/2]:.2f} %")
print(f"simulated ring: {n_small} sites, {n_small*dx:.0f} nm")
print(f"independent runs: {runs} (count)")
print(f"time step: {dt:.1f} s")
print(f"settling time: {settle_steps*dt:.0f} s")
print(f"sampling time: {sample_steps*dt:.0f} s")
print("Moments below: slopes in units of sigma")
print(f"var u, alpha=1/3, simulated: {good[0]:.4f}")
print(f"var u, Gaussian law: {1-1/n_small:.4f}")
print(f"<ab>, alpha=1/3, simulated: {good[1]:.4f}")
print(f"<ab>, Gaussian law: {-1/n_small:.4f}")
print(f"<(a-b)^2>, alpha=1/3, simulated: {good[2]:.4f}")
print(f"<ab(a-b)>, alpha=1/3, simulated: {good[3]:.4f}")
print(f"excess kurtosis, alpha=1/3: {kurtosis_good:.4f}")
print(f"var u, alpha=1/2, simulated: {other[0]:.4f}")
print(f"<(a-b)^2>, alpha=1/2, simulated: {other[2]:.4f}")
print(f"<ab(a-b)>, alpha=1/2, simulated: {other[3]:.4f}")
print(f"<(a-b)^2>, alpha=1/2, from balance: {balance:.4f}")
print(f"excess of <(a-b)^2>, 1/2 over 1/3: {100*excess:.2f} %")
print(f"W^2, 8 sites, simulated: {good[5]:.5f} nm^2")
print(f"W^2, 8 sites, formula: {width2_formula(n_small):.5f} nm^2")
print(f"excess velocity, 8 sites, simulated: {speed_good:.6f} nm/s")
print(f"excess velocity, 8 sites, formula: {velocity_formula(n_small,0):.6f} nm/s")
print(f"excess velocity, alpha=1/2, simulated: {speed_other:.6f} nm/s")
print(f"long ring: {n_large} sites, {n_large*dx:.0f} nm")
print(f"rms width, long ring: {np.sqrt(width2_formula(n_large)):.4f} nm")
print(f"excess velocity, long ring: {velocity_formula(n_large,0):.6f} nm/s")
print(f"finite-size part, long ring: {-lam*D/(2*nu*n_large*dx):.3e} nm/s")
print(f"chosen tilt m: {tilt:.3f} (no unit)")
print(f"excess velocity, tilted long ring: {velocity_formula(n_large,tilt):.6f} nm/s")
print(f"time-step shift of <(a-b)^2>, lam=0: {100*time_step_shift:.3f} %")
print(f"dropped slope terms / quadratic term: {100*slope_error:.3f} %")
print("all assertions hold")
```

Running it gives:

```
nonlinear coefficient lam: 0.500 nm/s
smoothing nu: 0.100 nm^2/s
noise strength D: 0.0020 nm^3/s
lattice spacing dx: 2.0 nm
slope variance sigma^2: 0.01000 (no unit)
slope rms sigma: 0.1000 (no unit)
coupling lam^2 D dx/nu^3: 1.0000 (no unit)
lam sigma dx/nu: 1.0000 (no unit)
sample slopes a, b: 0.17, -0.06 (no unit)
Q for sample slopes: 0.007433 (no unit)
interpolated mean square: 0.007433 (no unit)
sine test, error/dx^2, lattice: -0.16041 (no unit)
sine test, error/dx^2, formula: -0.16041 (no unit)
nonlinear-only flow time: 4.0 s
change of sum u^2, alpha=1/3: -2.0e-12 %
change of sum u^2, alpha=1/2: 13.03 %
simulated ring: 8 sites, 16 nm
independent runs: 12000 (count)
time step: 1.0 s
settling time: 480 s
sampling time: 480 s
Moments below: slopes in units of sigma
var u, alpha=1/3, simulated: 0.8723
var u, Gaussian law: 0.8750
<ab>, alpha=1/3, simulated: -0.1253
<ab>, Gaussian law: -0.1250
<(a-b)^2>, alpha=1/3, simulated: 1.9952
<ab(a-b)>, alpha=1/3, simulated: 0.0005
excess kurtosis, alpha=1/3: -0.0025
var u, alpha=1/2, simulated: 0.9019
<(a-b)^2>, alpha=1/2, simulated: 2.0288
<ab(a-b)>, alpha=1/2, simulated: 0.1357
<(a-b)^2>, alpha=1/2, from balance: 2.0339
excess of <(a-b)^2>, 1/2 over 1/3: 1.68 %
W^2, 8 sites, simulated: 0.02615 nm^2
W^2, 8 sites, formula: 0.02625 nm^2
excess velocity, 8 sites, simulated: 0.001339 nm/s
excess velocity, 8 sites, formula: 0.001354 nm/s
excess velocity, alpha=1/2, simulated: 0.002248 nm/s
long ring: 512 sites, 1024 nm
rms width, long ring: 1.3064 nm
excess velocity, long ring: 0.001662 nm/s
finite-size part, long ring: -4.883e-06 nm/s
chosen tilt m: 0.050 (no unit)
excess velocity, tilted long ring: 0.002287 nm/s
time-step shift of <(a-b)^2>, lam=0: -0.163 %
dropped slope terms / quadratic term: -0.732 %
all assertions hold
```
